# Optical Lattice Frequencies of a Cubic Crystal with Lorentz Local Fields

A crystal has two ions per primitive cell, with charges $+q$ and $-q$, masses $m_1$ and $m_2$, and $n$ cells per unit volume. Each ion sits on a site of cubic symmetry, tetrahedral as in zincblende or octahedral as in rock salt. The ions are rigid: they move, but their electron shells do not polarize. Motion is harmonic and undamped.

Let $\mathbf u=\mathbf u_1-\mathbf u_2$ be the relative displacement of the two sublattices in a long wave. Short-range forces act on ion 1 with $-K\mathbf u$ and on ion 2 with $+K\mathbf u$. Define

$$\frac1\mu=\frac1{m_1}+\frac1{m_2},\qquad \omega_0^2=\frac K\mu,\qquad \Omega^2=\frac{nq^2}{\varepsilon_0\mu}.$$

Thus $\omega_0$ is the optical frequency with the Coulomb coupling switched off. It is not a property of an ion in free space. SI units are used, and waves vary as $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$.

## (a) Which electric forces act on a displaced ion?

**Question.** Find the equation of motion of $\mathbf u$ in terms of the local field, to first order in the displacements.

**Solution.** Displacing an ion of charge $q_j$ by $\mathbf u_j$ is equivalent, to first order, to adding a dipole $q_j\mathbf u_j$ at its lattice site. An ion therefore feels two first-order electric forces: that of the dipoles on all other sites, and that due to its own shift through the static field of the undisplaced crystal.

The second force is governed by the gradient $\partial_aE_b$ of the static field at the site, the ion's own field excluded. Cubic symmetry makes this tensor a multiple of the unit tensor. Its trace is $\nabla\cdot\mathbf E$, which is zero because the source charges lie elsewhere. The whole tensor therefore vanishes.

With $\mathbf E_{\rm loc}$ the field of the other dipoles and of any external sources, taken for now to be equal at both sites,

$$m_1\ddot{\mathbf u}_1=-K\mathbf u+q\mathbf E_{\rm loc},\qquad m_2\ddot{\mathbf u}_2=K\mathbf u-q\mathbf E_{\rm loc}.$$

Divide each equation by its mass and subtract:

$$\ddot{\mathbf u}=\left(\frac1{m_1}+\frac1{m_2}\right)(-K\mathbf u+q\mathbf E_{\rm loc})
\;\Rightarrow\;\mu\ddot{\mathbf u}=-K\mathbf u+q\mathbf E_{\rm loc}.$$

The polarization is $\mathbf P=n(q\mathbf u_1-q\mathbf u_2)=nq\mathbf u$.

## (b) The local field

**Question.** Express $\mathbf E_{\rm loc}$ through the macroscopic field $\mathbf E$ and $\mathbf P$, and show that it is the same at both kinds of site.

**Solution.** Draw a sphere of radius $R$ around the site, with $a\ll R\ll 1/k$, where $a$ is the cubic edge. The polarization is then nearly uniform across the sphere, and matter outside it may be treated as a continuum.

Inside, equal dipoles $\mathbf p$ on one sublattice produce at the centre the field

$$E_a=\frac1{4\pi\varepsilon_0}\sum_b S_{ab}\,p_b,\qquad S_{ab}=\sum_{\mathbf r}\frac{3r_ar_b-r^2\delta_{ab}}{r^5}.$$

Twofold rotations about the cube axes remove the off-diagonal elements of $S$. Threefold rotations about the body diagonals make the diagonal elements equal. The trace is zero, since each term contributes $3r^2-3r^2=0$. Hence $S=0$, for the ion's own sublattice and for the other one.

The field of the matter outside is $\mathbf E$ minus the field of a continuous, uniformly polarized sphere. That sphere carries surface charge $\sigma=P\cos\theta$. A positive charge at angle $\theta$ gives a field at the centre pointing away from it, so the component along $\mathbf P$ is

$$E_{\rm sphere}=-\int_0^\pi\frac{P\cos\theta}{4\pi\varepsilon_0R^2}\cos\theta\;2\pi R^2\sin\theta\,d\theta
=-\frac{P}{2\varepsilon_0}\cdot\frac23=-\frac{P}{3\varepsilon_0}.$$

Subtracting this gives the Lorentz field at either site:

$$\mathbf E_{\rm loc}=\mathbf E+\frac{\mathbf P}{3\varepsilon_0}.$$

## (c) The two optical frequencies

**Question.** Find the macroscopic field of a transverse and of a longitudinal wave, and from it $\omega_T$ and $\omega_L$.

**Solution.** Without free charges or currents, Maxwell's equations give $\mathbf k\times\mathbf E=\omega\mathbf B$ and $\mathbf k\times\mathbf B=-\omega\mu_0(\varepsilon_0\mathbf E+\mathbf P)$. Eliminating $\mathbf B$, with $\mu_0\varepsilon_0=1/c^2$,

$$\mathbf k\times(\mathbf k\times\mathbf E)=-\frac{\omega^2}{c^2}\left(\mathbf E+\frac{\mathbf P}{\varepsilon_0}\right).$$

For a longitudinal wave the left side is zero, so $\mathbf E=-\mathbf P/\varepsilon_0$. For a transverse wave the left side is $-k^2\mathbf E$, so

$$\mathbf E=\frac{\omega^2}{c^2k^2-\omega^2}\,\frac{\mathbf P}{\varepsilon_0}\;\longrightarrow\;0\qquad(ck\gg\omega).$$

The wavevector must therefore lie in the window $\omega/c\ll k\ll1/a$. The local fields are

$$\mathbf E_{\rm loc}^{T}=+\frac{\mathbf P}{3\varepsilon_0},\qquad
\mathbf E_{\rm loc}^{L}=-\frac{\mathbf P}{\varepsilon_0}+\frac{\mathbf P}{3\varepsilon_0}=-\frac{2\mathbf P}{3\varepsilon_0}.$$

Insert $\mathbf P=nq\mathbf u$ and $\ddot{\mathbf u}=-\omega^2\mathbf u$ into the equation of motion and divide by $-\mu$:

$$\omega_T^2=\omega_0^2-\frac{\Omega^2}{3},\qquad \omega_L^2=\omega_0^2+\frac{2\Omega^2}{3}.$$

In the transverse wave the local field pushes the ions further out and softens the mode. In the longitudinal wave the depolarizing field is stronger than the Lorentz term and stiffens it.

## (d) A combination free of the charge

**Question.** Which combination of $\omega_T^2$ and $\omega_L^2$ depends on the short-range forces alone?

**Solution.** The shifts are $-\Omega^2/3$ and $+2\Omega^2/3$. They cancel when the transverse square is counted twice:

$$\omega_L^2+2\omega_T^2=\omega_0^2+\frac{2\Omega^2}3+2\omega_0^2-\frac{2\Omega^2}3=3\omega_0^2 .$$

The weights are the numbers of modes, one longitudinal and two transverse. The Coulomb coupling splits the triply degenerate uncoupled vibration but leaves the mean squared frequency unchanged.

## (e) Why the mean is preserved

**Question.** Derive the rule without the Lorentz construction, and find what replaces it at finite $k$. Let the short-range forces couple ions of opposite charge only.

**Solution.** At any $\mathbf k$ the six squared frequencies are the eigenvalues of the mass-weighted force-constant matrix, so their sum is its trace. Only the blocks coupling a sublattice to itself enter. Their Coulomb part is

$$-\frac{q^2}{4\pi\varepsilon_0}\sum_{\mathbf R\neq0}e^{i\mathbf k\cdot\mathbf R}\,\partial_a\partial_b\frac1R ,$$

the static term having vanished in (a). Its trace is zero because $\nabla^2(1/R)=0$ for $R\ne0$. The short-range part is the force constant of one ion displaced alone, $K\delta_{ab}$, with trace $3K$. Therefore

$$\sum_{j=1}^{6}\omega_j^2(\mathbf k)=\frac{3K}{m_1}+\frac{3K}{m_2}=3\omega_0^2 .$$

As $k\to0$ the three acoustic frequencies vanish, because a uniform translation costs no energy, and the rule of (d) remains. At finite $k$ the acoustic branches take a share, so the optical branches alone no longer satisfy it.

The zero trace comes from the $1/r$ law; the division into $-\tfrac13,-\tfrac13,+\tfrac23$ comes from cubic symmetry. A simple lattice of identical dipoles shows the difference. With cubic cells and a small $\mathbf k$ along an axis, the lattice sum gives shifts of $-0.3333$, $-0.3333$ and $0.6667$ in units of $\Omega^2$. With the cell stretched to $c/a=1.2$ and $\mathbf k$ along $c$, they become $-0.4228$, $-0.4228$ and $0.8456$. These still add to zero, but the formulas of (c) fail.

## (f) Infrared permittivity and stability

**Question.** Find $\varepsilon(\omega)$ and its static value. When does the crystal cease to be stable against the transverse mode?

**Solution.** In a field $\mathbf E e^{-i\omega t}$ the equation of motion, with the Lorentz term moved to the left, is

$$\left(\omega_0^2-\frac{\Omega^2}3-\omega^2\right)\mathbf u=\frac{q}{\mu}\mathbf E
\;\Rightarrow\;\frac{\mathbf P}{\varepsilon_0}=\frac{\Omega^2}{\omega_T^2-\omega^2}\,\mathbf E .$$

Since $\omega_L^2-\omega_T^2=\Omega^2$,

$$\varepsilon(\omega)=1+\frac{\Omega^2}{\omega_T^2-\omega^2}=\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2},\qquad
\varepsilon(0)=\frac{\omega_L^2}{\omega_T^2}.$$

The pole is the transverse frequency and the zero is the longitudinal one. With $y=\Omega^2/(3\omega_0^2)=nq^2/(3\varepsilon_0K)$,

$$\varepsilon(0)=\frac{1+2y}{1-y}\quad\Longleftrightarrow\quad\frac{\varepsilon(0)-1}{\varepsilon(0)+2}=y ,$$

which is the Clausius–Mossotti relation for ion pairs of static polarizability $q^2/K$. As $y\to1$, $\omega_T\to0$ and $\varepsilon(0)$ diverges; for $y>1$ the transverse displacement grows. This is the limit for the long transverse optical wave only; acoustic waves and waves of short wavelength may become unstable at a smaller $y$. In this model a small ionic contribution to the permittivity requires a small $nq^2/K$: few ion pairs, small charges or stiff bonds.

## (g) Numbers in the regime of InP

**Question.** Evaluate the model for a zincblende crystal with $a=0.59$ nm, $q=0.8e$, masses 114.8 u and 31.0 u, and $\omega_0=320$ cm⁻¹.

**Solution.** Frequencies are given as wavenumbers $\omega/2\pi c$ under the same symbols. There are four cells per cube, so $n=4/a^3=19.48$ nm⁻³, and $\mu=24.41$ u. These give $\Omega=158.5$ cm⁻¹, or $\Omega^2=25128$ cm⁻². Then

$$\omega_T^2=102400-8376=94024\ \text{cm}^{-2},\qquad \omega_T=306.6\ \text{cm}^{-1}\ (38.0\ \text{meV}),$$
$$\omega_L^2=102400+16752=119152\ \text{cm}^{-2},\qquad \omega_L=345.2\ \text{cm}^{-1}\ (42.8\ \text{meV}).$$

The rule reads $119152+2\times94024=307200=3\times320^2$ cm⁻². Diagonalizing the full dynamical matrix of this lattice of point charges, with nearest-neighbour springs equally stiff in all directions, gives the same two frequencies at long wavelength. At $\mathbf k=(2\pi/a)(0.31,0.17,0.44)$ all six squares still add to 307200 cm⁻², while the upper three give 275755 cm⁻², about 10% less.

The coupling parameter is $y=0.082$, far below the limit $y=1$ of the long transverse optical wave, and $\varepsilon(0)=1.27$. In this lattice, however, acoustic waves become unstable first, at $y\approx0.275$ near $\mathbf k=(2\pi/a)(0.44,0.44,0)$. The example lies well below that value too.

## (h) Polarizable electron shells

**Question.** Give the ions of a cell a total electronic polarizability $\alpha$, and let $\varepsilon_\infty$ be the permittivity with the ions held still. What becomes of the rule, and how far do the numbers move for $\varepsilon_\infty=10$?

**Solution.** Now $\mathbf P=n(q\mathbf u+\alpha\mathbf E_{\rm loc})$. Let the short-range forces be unaffected by the induced dipoles, and set $x=n\alpha/3\varepsilon_0$. For fixed ions $\mathbf E_{\rm loc}=\mathbf E+x\mathbf E_{\rm loc}$, hence

$$\varepsilon_\infty=1+\frac{3x}{1-x}=\frac{1+2x}{1-x},\qquad
1-x=\frac{3}{\varepsilon_\infty+2},\qquad 1+2x=\frac{3\varepsilon_\infty}{\varepsilon_\infty+2}.$$

For moving ions, put $\mathbf P$ into the local fields of (c) and solve for $\mathbf E_{\rm loc}$:

$$\mathbf E^T_{\rm loc}=\frac{nq\mathbf u}{3\varepsilon_0}+x\mathbf E^T_{\rm loc}
\;\Rightarrow\;\mathbf E^T_{\rm loc}=\frac{nq\mathbf u}{3\varepsilon_0(1-x)}=\frac{\varepsilon_\infty+2}{9}\,\frac{nq\mathbf u}{\varepsilon_0},$$

$$\mathbf E^L_{\rm loc}=-\frac{2nq\mathbf u}{3\varepsilon_0}-2x\mathbf E^L_{\rm loc}
\;\Rightarrow\;\mathbf E^L_{\rm loc}=-\frac{2nq\mathbf u}{3\varepsilon_0(1+2x)}=-\frac{2(\varepsilon_\infty+2)}{9\varepsilon_\infty}\,\frac{nq\mathbf u}{\varepsilon_0}.$$

The equation of motion then gives

$$\omega_T^2=\omega_0^2-\frac{\varepsilon_\infty+2}{9}\Omega^2,\qquad
\omega_L^2=\omega_0^2+\frac{2(\varepsilon_\infty+2)}{9\varepsilon_\infty}\Omega^2 .$$

Multiplying the second by $\varepsilon_\infty$ and adding twice the first cancels $\Omega^2$:

$$\varepsilon_\infty\omega_L^2+2\omega_T^2=(\varepsilon_\infty+2)\,\omega_0^2 .$$

For $\varepsilon_\infty=1$ this is the rigid-ion rule. With $q$ and $\omega_0$ held fixed and $\varepsilon_\infty=10$, the frequencies fall to $\omega_T=262.5$ and $\omega_L=330.3$ cm⁻¹, and $\omega_L^2+2\omega_T^2$ is only 0.80 of $3\omega_0^2$.

One may instead hold the two lines of (g) fixed and infer the parameters. The new rule gives

$$\omega_0^2=\frac{10\times119152+2\times94024}{12}\ \text{cm}^{-2}\;\Rightarrow\;\omega_0=339.1\ \text{cm}^{-1}.$$

The splitting is $\omega_L^2-\omega_T^2=\Omega^2(\varepsilon_\infty+2)^2/(9\varepsilon_\infty)$. To keep it, the charge must be multiplied by $3\sqrt{\varepsilon_\infty}/(\varepsilon_\infty+2)$, which gives $0.63e$. Eliminating $\mathbf u$ still leaves $\varepsilon(\omega)$ as a ratio of two first-degree polynomials in $\omega^2$, with zero $\omega_L^2$, pole $\omega_T^2$ and high-frequency value $\varepsilon_\infty$. Hence $\varepsilon(0)=\varepsilon_\infty\omega_L^2/\omega_T^2=12.7$.

## (i) Comparison with the real material

**Question.** Which results may be carried over to InP, and what else shifts the lines?

**Solution.** InP has its transverse and longitudinal lines roughly at 300 and 350 cm⁻¹, with $\varepsilon_\infty$ roughly 10 and a static permittivity roughly 12. The charge and $\omega_0$ in (g) were chosen to place the lines there, so their positions are not predictions. The rigid-ion value $\varepsilon(0)=1.27$ is far from the real one: the broken assumption is the absence of electronic polarization. Restoring it, with the two lines held fixed and the charge and $\omega_0$ refitted, gives 12.7; with the original charge and $\omega_0$ it would give 15.8. It also moves the inferred $\omega_0$ from 320 to 339 cm⁻¹. The value 12.7 is simply $\varepsilon_\infty\omega_L^2/\omega_T^2$ for the lines and the $\varepsilon_\infty$ put in. It follows from the pole and zero of $\varepsilon(\omega)$ whatever the local field, so its closeness to the real value does not test the model. Even this correction treats the electrons as point dipoles on the ions, which is doubtful for covalent bonds. With $\varepsilon_\infty=10$ and the polarizability shared equally between the two ions, a zincblende lattice of such dipoles would polarize spontaneously at short wavelengths. With four fifths or more of the polarizability on one ion it would not, and the long-wave formulas do not fix this division. The formulas of (h) are therefore to be read as relations between long-wave quantities, not as a complete model of the lattice.

The other effects are estimated with the lines of (g) as the starting point.

- **Retardation.** Keeping the transverse field of (c) gives $\omega_T^2-\omega^2\approx\Omega^2\omega_T^2/(c^2k^2)$ for the lower branch. For rigid ions at $ck=10\,\omega_T$ the line is lowered by 0.41 cm⁻¹. With electronic polarization the transverse wave obeys $c^2k^2=\varepsilon(\omega)\omega^2$ with the $\varepsilon(\omega)$ of (h), so $\omega_T^2-\omega^2\approx\varepsilon_\infty(\omega_L^2-\omega_T^2)\,\omega_T^2/(c^2k^2)$. For the same lines and $\varepsilon_\infty=10$ this is ten times larger, and the line falls by roughly 4 cm⁻¹. The shift decreases as $1/k^2$, and here $ka$ is only about $1.1\times10^{-3}$, so the window in $k$ is still wide.
- **Free carriers.** If their damping is neglected and $k$ is small compared with $\omega$ divided by the speed of the carriers, a stricter condition here than $k\ll1/a$, they add $-\varepsilon_\infty\omega_p^2/\omega^2$ to $\varepsilon(\omega)$, where $\omega_p$ is their plasma frequency screened by $\varepsilon_\infty=10$. For a rough carrier mass of 0.08 electron masses and $10^{16}$ cm⁻³, $\omega_p=33.5$ cm⁻¹ and the upper longitudinal zero rises by 0.34 cm⁻¹. At $10^{18}$ cm⁻³, $\omega_p=335$ cm⁻¹ is close to the lattice lines and the rise is 66 cm⁻¹. The upper mode is then a mixture of lattice and carrier motion, and its frequency must not be used as $\omega_L$ in the rule.
- **Temperature.** With a rough linear expansion of $5\times10^{-6}$ K⁻¹ and a Grüneisen parameter of 1, expansion over 300 K lowers $\omega_T$ by about 1.4 cm⁻¹. Direct phonon–phonon shifts and damping are not included.

Amorphous solids lack the cubic sites used in (a) and (b), so neither form of the rule is established for them here. The numerical output below lists the inputs and the main results.

## Computed results

```
LATTICE SUMS (dimensionless, edge = 1)
simple cubic, k = 0.5: direct sum -8.45827, Ewald -8.45827
coupling shares, cubic, k along z (x, y, z): [-0.3333 -0.3333  0.6667]
coupling shares, c/a = 1.2, k along c      : [-0.4228 -0.4228  0.8456]
INPUTS (round, rough regime of InP)
cubic edge a = 0.59 nm; ion charge = 0.8 e
masses = 114.8, 31.0 u; reduced mass = 24.409 u
uncoupled w0 = 320.0 1/cm = 39.67 meV
RIGID IONS
cell density n = 19.476 per nm^3
Omega = 158.52 1/cm; Omega^2 = 25128 1/cm^2
wT formula = 306.63 1/cm = 38.02 meV
wL formula = 345.18 1/cm = 42.80 meV
wT, wL from lattice = 306.63, 345.18 1/cm
wT^2 = 94024 1/cm^2; wL^2 = 119152 1/cm^2
wL^2 + 2 wT^2 from lattice = 307200 1/cm^2
3 w0^2 = 307200 1/cm^2
static permittivity = 1.2673
Omega^2/(3 w0^2) = 0.0818 (unstable above 1)
FINITE k = 2 pi/a (0.31, 0.17, 0.44)
sum of six squared frequencies = 307200 1/cm^2
sum of the upper three = 275755 1/cm^2
ELECTRONIC POLARIZABILITY, eps_inf = 10 (rough)
same charge and w0: wT = 262.5, wL = 330.3 1/cm
then (wL^2 + 2 wT^2)/(3 w0^2) = 0.8037
refit to the rigid-ion lines: w0 = 339.1 1/cm
refit charge = 0.632 e
refit static permittivity = 12.67
OTHER NEGLECTED EFFECTS
retardation at ck = 10 wT: wT lowered by 0.413 1/cm
k a at that wavevector = 1.14e-03
carrier mass = 0.08 electron masses (rough)
1e16 per cm^3: plasma 33.5, wL shift +0.34 1/cm
1e18 per cm^3: plasma 334.8, wL shift +65.7 1/cm
rough linear expansion = 5e-06 per K; Grueneisen = 1.0
thermal expansion over 300 K: wT lowered by 1.38 1/cm
```
